# Probability of No Nucleus in a Small Ferroelectric Capacitor: a numerical check

```python
"""
Result under test: with independent nucleation at a constant rate J per unit
unswitched area, a capacitor of area A has no nucleus after time t with
probability P0 = exp(-J*A*t).  For J = 1e12 /m^2/s, A = 1 um^2, t = 3 s,
P0 is about 5 percent.
Symbols: rate = J*A (1/s), mu = J*A*t (mean number without loss of area),
E = applied field, Ea = activation field of Merz's law J ~ exp(-Ea/E).
Independent roads: products over small cells, stepwise survival, simulation
of rare events with and without domain growth, explicit sums, quadrature.
"""
import math
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad

# Inputs
J_m2 = 1e12          # nuclei per m^2 per s
side_um = 1.0
t = 3.0              # s
J_um2 = J_m2 * 1e-12
area = side_um**2    # um^2
rate = J_um2 * area
mu = rate * t
P0 = math.exp(-mu)
P1 = mu * P0
assert abs(P0 - 0.05) < 0.0005   # the "5 percent" of the question

# Product of chances of "nothing" over n equal space-time cells
cell_numbers = [30, 300, 3000]
cell_products = []
for n in cell_numbers:
    product = float(np.prod(np.full(n, 1 - mu / n)))
    cell_products.append(product)
leading_error = -mu**2 * P0 / (2 * cell_numbers[-1])
assert abs(cell_products[-1] - P0) < 1e-4
assert abs((cell_products[-1] - P0) / leading_error - 1) < 0.01

# Stepwise survival: waiting times without use of the exponential
dt = 1e-4
survival = np.cumprod(np.full(250000, 1 - rate * dt))
t5_steps = (np.argmax(survival < 0.05) + 1) * dt
median_steps = (np.argmax(survival < 0.5) + 1) * dt
mean_steps = dt * (1 + survival.sum())
t5 = math.log(20) / rate
median_wait = math.log(2) / rate
mean_wait = 1 / rate
# allowance: one step plus the first-order error of the stepping
assert abs(t5_steps - t5) < 4e-4
assert abs(median_steps - median_wait) < 4e-4
assert abs(mean_steps - mean_wait) < 4e-4

# Simulation: 10 x 10 cells, 300 time steps, rare independent events
rng = np.random.default_rng(12345)
trials, grid, steps = 10000, 10, 300
cells = grid * grid
step_time = t / steps
event_chance = J_um2 * (area / cells) * step_time
wall_speed = 0.3     # um/s, chosen so that growth matters within 3 s
count_free = np.zeros(trials, dtype=int)
count_growth = np.zeros(trials, dtype=int)
for trial in range(trials):
    draws = rng.random(steps * cells, dtype=np.float32)
    events = np.flatnonzero(draws < event_chance)
    count_free[trial] = len(events)
    nuclei = []
    for event in events:
        step, cell = divmod(int(event), cells)
        row, column = divmod(cell, grid)
        x = (column + 0.5) * side_um / grid
        y = (row + 0.5) * side_um / grid
        now = step * step_time
        covered = any(math.hypot(x - x0, y - y0) <= wall_speed * (now - t0)
                      for x0, y0, t0 in nuclei)
        if not covered:
            nuclei.append((x, y, now))
    count_growth[trial] = len(nuclei)
empty_growth = np.mean(count_growth == 0)
one_free = np.mean(count_free == 1)
one_growth = np.mean(count_growth == 1)
sigma0 = math.sqrt(P0 * (1 - P0) / trials)
sigma1 = math.sqrt(P1 * (1 - P1) / trials)
# four standard errors of the sampling
assert abs(empty_growth - P0) < 4 * sigma0
assert abs(one_free - P1) < 4 * sigma1
assert abs(count_free.mean() - mu) < 4 * math.sqrt(mu / trials)
assert abs(count_free.var() - mu) < 4 * math.sqrt((mu + 2 * mu**2) / trials)
assert one_growth > P1 + 4 * sigma1
assert count_growth.mean() < mu - 0.3

# Neglected effects for a lead zirconate titanate film (rough values)
thickness_nm = 100.0
E = 0.04             # MV/cm
Ea = 0.8             # MV/cm, rough
E_breakdown = 1.0    # MV/cm, rough
T = 300.0            # K
dE = 0.001           # MV/cm
voltage = E * 1e8 * thickness_nm * 1e-9


def mean_at_field(field):
    """Mean number of nuclei in time t, scaled by Merz's law."""
    return mu * math.exp(Ea / E - Ea / field)


h = 1e-5
slope = (math.log(mean_at_field(E * (1 + h)))
         - math.log(mean_at_field(E * (1 - h)))) / (2 * h)
assert abs(slope - Ea / E) < 1e-4
mu_high, mu_low = mean_at_field(E + dE), mean_at_field(E - dE)
P_high, P_low = math.exp(-mu_high), math.exp(-mu_low)


def gaussian_average(function):
    """Average over a Gaussian spread of field with deviation dE."""
    def integrand(z):
        weight = math.exp(-z * z / 2) / math.sqrt(2 * math.pi)
        return weight * function(mean_at_field(E + z * dE))
    return quad(integrand, -8, 8, epsabs=1e-11)[0]


P_spread = gaussian_average(lambda m: math.exp(-m))
mu_spread = gaussian_average(lambda m: m)
assert P_spread > math.exp(-mu_spread)
assert P_spread > P0

barrier_eV = k_B * T * Ea / E / q_e
warm_factor = math.exp(barrier_eV * q_e / k_B * (1 / T - 1 / (T + 1)))
P_warm = math.exp(-mu * warm_factor)

side_error_um = 0.020
P_large = math.exp(-J_um2 * (side_um + side_error_um)**2 * t)

strip_um = 0.010
edge_area = side_um**2 - (side_um - 2 * strip_um)**2
mu_edge = mu + 9 * J_um2 * edge_area * t
P_edge = math.exp(-mu_edge)

# Weak sites that fire once; their number varies as a Poisson variable
P_sites = {}
for m in (10, 100):
    site_mean = mu / m
    formula = math.exp(-m * (1 - math.exp(-site_mean)))
    explicit = sum(math.exp(-m + N * math.log(m) - math.lgamma(N + 1))
                   * math.exp(-site_mean)**N for N in range(500))
    assert abs(formula - explicit) < 1e-10
    P_sites[m] = formula

rise_time = 1e-6
rise_loss = rate * rise_time     # upper bound on the lost mean number

print(f"nucleation rate J: {J_m2:.0e} per m^2 per s")
print(f"same rate: {J_um2:.3f} per um^2 per s")
print(f"capacitor area: {area:.3f} um^2")
print(f"rate for the capacitor: {rate:.3f} per s")
print(f"waiting time t: {t:.1f} s")
print(f"mean number mu: {mu:.3f}")
print(f"probability of no nucleus: {P0:.5f} = {100*P0:.2f} percent")
print(f"probability of at least one: {1-P0:.5f}")
print(f"linear guess 1 - mu: {1-mu:.3f}")
for n, product in zip(cell_numbers, cell_products):
    print(f"product over {n} cells: {product:.5f}")
print(f"time for exactly 5 percent: {t5:.4f} s")
print(f"mean wait: {mean_wait:.3f} s; median wait: {median_wait:.3f} s")
print(f"simulated capacitors: {trials}")
print(f"simulation wall speed: {wall_speed:.2f} um/s")
print(f"simulated empty fraction, with growth: {empty_growth:.4f}")
print(f"standard error of that fraction: {sigma0:.4f}")
print(f"one nucleus, formula without growth: {P1:.4f}")
print(f"one nucleus, simulated without growth: {one_free:.4f}")
print(f"one nucleus, simulated with growth: {one_growth:.4f}")
print(f"mean count, simulated without growth: {count_free.mean():.3f}")
print(f"variance, simulated without growth: {count_free.var():.3f}")
print(f"mean count, simulated with growth: {count_growth.mean():.3f}")
print(f"film thickness: {thickness_nm:.0f} nm; voltage: {voltage:.2f} V")
print(f"applied field: {E:.3f} MV/cm; temperature: {T:.0f} K")
print(f"activation field (rough): {Ea:.2f} MV/cm")
print(f"sensitivity dlnJ/dlnE: {slope:.2f}")
print(f"field offset: {dE:.3f} MV/cm = {100*dE/E:.1f} percent")
print(f"field higher: mu = {mu_high:.3f}, P0 = {P_high:.4f}")
print(f"field lower: mu = {mu_low:.3f}, P0 = {P_low:.4f}")
print(f"Gaussian field spread, average P0: {P_spread:.4f}")
print(f"barrier: {barrier_eV:.3f} eV")
print(f"1 K warmer: rate factor {warm_factor:.4f}, P0 = {P_warm:.4f}")
print(f"side longer by {1000*side_error_um:.0f} nm: P0 = {P_large:.4f}")
print(f"edge strip: {1000*strip_um:.0f} nm wide, {edge_area:.4f} um^2")
print(f"edge ten times faster: mu = {mu_edge:.3f}, P0 = {P_edge:.4f}")
for m, value in P_sites.items():
    print(f"random site number, mean {m}: P0 = {value:.4f}")
print(f"voltage rise time: {rise_time*1e6:.1f} us")
print(f"mean number lost in the rise, at most: {rise_loss:.1e}")
print(f"breakdown field (rough): {E_breakdown:.1f} MV/cm")
print(f"applied field / breakdown field: {E/E_breakdown:.3f}")
print("finished without a failed check")
```

Output:

```
nucleation rate J: 1e+12 per m^2 per s
same rate: 1.000 per um^2 per s
capacitor area: 1.000 um^2
rate for the capacitor: 1.000 per s
waiting time t: 3.0 s
mean number mu: 3.000
probability of no nucleus: 0.04979 = 4.98 percent
probability of at least one: 0.95021
linear guess 1 - mu: -2.000
product over 30 cells: 0.04239
product over 300 cells: 0.04904
product over 3000 cells: 0.04971
time for exactly 5 percent: 2.9957 s
mean wait: 1.000 s; median wait: 0.693 s
simulated capacitors: 10000
simulation wall speed: 0.30 um/s
simulated empty fraction, with growth: 0.0489
standard error of that fraction: 0.0022
one nucleus, formula without growth: 0.1494
one nucleus, simulated without growth: 0.1479
one nucleus, simulated with growth: 0.2387
mean count, simulated without growth: 3.009
variance, simulated without growth: 3.023
mean count, simulated with growth: 2.204
film thickness: 100 nm; voltage: 0.40 V
applied field: 0.040 MV/cm; temperature: 300 K
activation field (rough): 0.80 MV/cm
sensitivity dlnJ/dlnE: 20.00
field offset: 0.001 MV/cm = 2.5 percent
field higher: mu = 4.886, P0 = 0.0075
field lower: mu = 1.796, P0 = 0.1659
Gaussian field spread, average P0: 0.0834
barrier: 0.517 eV
1 K warmer: rate factor 1.0687, P0 = 0.0405
side longer by 20 nm: P0 = 0.0441
edge strip: 10 nm wide, 0.0396 um^2
edge ten times faster: mu = 4.069, P0 = 0.0171
random site number, mean 10: P0 = 0.0749
random site number, mean 100: P0 = 0.0521
voltage rise time: 1.0 us
mean number lost in the rise, at most: 1.0e-06
breakdown field (rough): 1.0 MV/cm
applied field / breakdown field: 0.040
finished without a failed check
```
